# Exponential growth of stripe domains in ultrathin unscreened films of fixed polarization: a program that tests the result

```python
"""
Equilibrium 180-degree stripe width in an unscreened film of fixed polarization.

Result under test, for thickness d much smaller than ell = pi*eps0*gamma/P^2:
    w = (pi*d/2) * exp(ell/d - 1/2)
P: polarization magnitude, gamma: wall energy per wall area, w: stripe width,
t = pi*d/w, eps0: permittivity inside and outside the film.
Reduced energy = eps0 * (energy per film area) / (P^2 * d).
The independent road sums the Coulomb fields of uniformly charged strips.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 40


# ---------- independent road: fields of charged strips, lengths in units of d
def field_fraction(x, h_top, h_bottom, width, n_strips=60):
    """-eps0*E_z/P at lateral position x, given distances to both surfaces."""
    total = 0.0
    for j in range(-n_strips, n_strips + 1):
        weight = 0.5 if abs(j) == n_strips else 1.0
        sign = 1.0 if j % 2 == 0 else -1.0
        left, right = j * width - x, (j + 1) * width - x
        angle = (np.arctan(right / h_top) - np.arctan(left / h_top)
                 + np.arctan(right / h_bottom) - np.arctan(left / h_bottom))
        total = total + weight * sign * angle
    return total / (2 * np.pi)


nodes, weights = np.polynomial.legendre.leggauss(60)
nodes, weights = (nodes + 1) / 2, weights / 2


def strip_energy(width):
    """Reduced depolarization energy -E.P/2, averaged over the film volume."""
    x = (width / 2 * nodes**3)[:, None]
    weight_x = (3 * nodes**2 * weights)[:, None]
    h = (0.5 * nodes**2)[None, :]
    weight_h = (2 * nodes * weights)[None, :]
    return 0.5 * np.sum(weight_x * weight_h * field_fraction(x, h, 1 - h, width))


# ---------- derived formulas
def harmonic_sum(t):
    """Sum over odd n of (1 - exp(-n t))/n^3, through trilogarithms."""
    q = mp.exp(-t)
    return 7 * mp.zeta(3) / 8 - mp.re(mp.polylog(3, q) - mp.polylog(3, q * q) / 8)


def series_energy(width):
    t = mp.pi / width
    return 4 * harmonic_sum(t) / (mp.pi**2 * t)


def wall_function(s):
    return -0.5 * np.log(np.tanh(s / 2))


def h_integral(t):
    return quad(lambda u: u * wall_function(u * t), 0, 1,
                epsabs=1e-12, epsrel=1e-12, limit=200)[0]


def exact_width(ratio):
    """w/d from exact stationarity; ratio = ell/d."""
    log_t = brentq(lambda y: 4 * h_integral(np.exp(y)) - ratio, -40, 4, xtol=1e-13)
    return np.pi / np.exp(log_t)


def thin_width(ratio):
    return np.pi / 2 * np.exp(ratio - 0.5)


# ---------- tests of the energy and of its thin-film expansion
energy_errors = []
for width in (0.5, 2.0, 20.0):
    energy_errors.append(abs(strip_energy(width) - float(series_energy(width))))
assert max(energy_errors) < 2e-5

gain_strips = 0.5 - strip_energy(20.0)
gain_log = (np.log(2 * 20.0 / np.pi) + 1.5) / (np.pi * 20.0)
assert abs(gain_strips / gain_log - 1) < 1e-3

# reduction of the depolarizing field far from the walls
reduction_strips = 1 - field_fraction(30.0, 0.5, 0.5, 100.0)
reduction_formula = 1 / (100.0 * np.sin(0.3 * np.pi))
assert abs(reduction_strips / reduction_formula - 1) < 1e-3

# ---------- minimum of the strip energy against stationarity and closed law
strip_minima = []
for ratio in (2.0, 3.0):
    best = minimize_scalar(
        lambda y: strip_energy(np.exp(y)) + ratio / (np.pi * np.exp(y)),
        bounds=(np.log(2.0), np.log(80.0)), method="bounded",
        options={"xatol": 1e-7})
    found = np.exp(best.x)
    strip_minima.append((ratio, found, exact_width(ratio), thin_width(ratio)))
    assert abs(found / exact_width(ratio) - 1) < 2e-3
    assert abs(found / thin_width(ratio) - 1) < 1.5e-2

# deep exponential regime: high-precision stationary point of the series energy
deep_ratio = 10.0


def deep_slope(y):
    slope = mp.diff(lambda v: series_energy(mp.exp(v))
                    + deep_ratio / (mp.pi * mp.exp(v)), y)
    return slope * mp.exp(y)


start = np.log(thin_width(deep_ratio))
deep_width = float(mp.exp(mp.findroot(deep_slope, (start - 0.1, start + 0.1))))
assert abs(deep_width / thin_width(deep_ratio) - 1) < 1e-7

# ---------- smallest width and thick-film limit, lengths in units of ell
t_turn = brentq(lambda t: wall_function(t) - h_integral(t), 0.5, 20)
d_turn = 1 / (4 * h_integral(t_turn))
w_turn = np.pi * d_turn / t_turn
scan = minimize_scalar(lambda d: d * exact_width(1 / d), bounds=(0.1, 5.0),
                       method="bounded", options={"xatol": 1e-8})
assert abs(scan.fun / w_turn - 1) < 1e-8
assert abs(scan.x / d_turn - 1) < 1e-3

thick_d = 100.0
thick_exact = thick_d * exact_width(1 / thick_d)
thick_kittel = np.sqrt(2 * np.pi**2 * thick_d / (7 * float(mp.zeta(3))))
assert abs(thick_exact / thick_kittel - 1) < 1e-5

# ---------- worked example with round model parameters
P = 0.005
gamma = 0.005
eps0 = const.epsilon_0
bohr = const.physical_constants["Bohr radius"][0]
ell = np.pi * eps0 * gamma / P**2
thicknesses = np.array([2.0, 1.5, 1.0, 0.75]) * 1e-9

print("Model parameters and characteristic length")
print(f"P = {P:.4f} C/m^2")
print(f"gamma = {gamma*1e3:.2f} mJ/m^2")
print(f"eps0 = {eps0:.6e} F/m")
print(f"ell = {ell*1e9:.4f} nm = {ell/bohr:.3f} bohr")
print("Equilibrium stripes: one block per thickness")
widths = []
for d in thicknesses:
    ratio = ell / d
    reduced = exact_width(ratio)
    w, w_thin = d * reduced, d * thin_width(ratio)
    t = np.pi / reduced
    shift = np.log(w_thin / w)
    assert -1e-9 <= shift <= t**2 / 24 + 1e-9
    reduced_gain = float(mp.mpf("0.5") - series_energy(mp.mpf(reduced))
                         - ratio / (mp.pi * reduced))
    gain = reduced_gain * P**2 * d / eps0
    gain_thin = P**2 * d**2 / (np.pi * eps0 * w)
    assert gain > 0 and abs(gain / gain_thin - 1) < t**2 / 20 + 1e-7
    widths.append(w)
    print(f"d = {d*1e9:.2f} nm: ell/d = {ratio:.4f}, w/d = {reduced:.3f}")
    print(f"  w exact = {w*1e9:.3f} nm, closed formula = {w_thin*1e9:.3f} nm")
    print(f"  ln(w0/w) = {shift:.2e}, bound t^2/24 = {t**2/24:.2e}")
    print(f"  single-domain energy = {P**2*d/(2*eps0)*1e6:.2f} uJ/m^2")
    print(f"  gain exact = {gain*1e6:.4f}, leading = {gain_thin*1e6:.4f} uJ/m^2")
widths = np.array(widths)
assert np.all(np.diff(widths) > 0)
slope = (np.log(widths[3] / thicknesses[3]) - np.log(widths[2] / thicknesses[2])) \
    / (1 / thicknesses[3] - 1 / thicknesses[2])
assert abs(slope / ell - 1) < 1e-4
print(f"slope of ln(w/d) against 1/d, two thinnest films = {slope*1e9:.4f} nm")
print(f"w at d = 1 nm in atomic units = {widths[2]/bohr:.1f} bohr")
print(f"w(0.75 nm)/w(1 nm) = {widths[3]/widths[2]:.3f}")

print("Limits of the exponential law")
print(f"smallest width: t = {t_turn:.4f}, d/ell = {d_turn:.4f}, w/ell = {w_turn:.4f}")
print(f"  in the example: d = {d_turn*ell*1e9:.3f} nm, w = {w_turn*ell*1e9:.3f} nm")
print(f"d/ell = {thick_d:.0f}: w/ell exact = {thick_exact:.4f}, "
      f"Kittel = {thick_kittel:.4f}")
P_strong, gamma_strong = 0.3, 0.1
ell_strong = np.pi * eps0 * gamma_strong / P_strong**2
print(f"strong case P = {P_strong} C/m^2, gamma = {gamma_strong*1e3:.0f} mJ/m^2: "
      f"ell = {ell_strong*1e9:.4f} nm")

print("Independent checks")
print(f"largest strip-field energy error (reduced) = {max(energy_errors):.1e}")
print(f"w/d = 20: reduced gain, strips = {gain_strips:.6f}, log law = {gain_log:.6f}")
print(f"field reduction at w/d = 100, x/w = 0.3: strips = {reduction_strips:.6f}, "
      f"formula = {reduction_formula:.6f}")
for ratio, found, exact, thin in strip_minima:
    print(f"ell/d = {ratio:.0f}: w/d strips = {found:.4f}, "
          f"exact = {exact:.4f}, closed = {thin:.4f}")
print(f"ell/d = {deep_ratio:.0f}: w/d high precision = {deep_width:.3f}, "
      f"closed = {thin_width(deep_ratio):.3f}")
print("PASS")
```

Output:

```
Model parameters and characteristic length
P = 0.0050 C/m^2
gamma = 5.00 mJ/m^2
eps0 = 8.854188e-12 F/m
ell = 5.5633 nm = 105.130 bohr
Equilibrium stripes: one block per thickness
d = 2.00 nm: ell/d = 2.7816, w/d = 15.355
  w exact = 30.711 nm, closed formula = 30.764 nm
  ln(w0/w) = 1.74e-03, bound t^2/24 = 1.74e-03
  single-domain energy = 2823.52 uJ/m^2
  gain exact = 116.9247, leading = 117.0605 uJ/m^2
d = 1.50 nm: ell/d = 3.7088, w/d = 38.867
  w exact = 58.300 nm, closed formula = 58.316 nm
  ln(w0/w) = 2.72e-04, bound t^2/24 = 2.72e-04
  single-domain energy = 2117.64 uJ/m^2
  gain exact = 34.6796, leading = 34.6858 uJ/m^2
d = 1.00 nm: ell/d = 5.5633, w/d = 248.347
  w exact = 248.347 nm, closed formula = 248.348 nm
  ln(w0/w) = 6.67e-06, bound t^2/24 = 6.67e-06
  single-domain energy = 1411.76 uJ/m^2
  gain exact = 3.6189, leading = 3.6190 uJ/m^2
d = 0.75 nm: ell/d = 7.4177, w/d = 1586.443
  w exact = 1189.832 nm, closed formula = 1189.832 nm
  ln(w0/w) = 1.63e-07, bound t^2/24 = 1.63e-07
  single-domain energy = 1058.82 uJ/m^2
  gain exact = 0.4249, leading = 0.4249 uJ/m^2
slope of ln(w/d) against 1/d, two thinnest films = 5.5633 nm
w at d = 1 nm in atomic units = 4693.1 bohr
w(0.75 nm)/w(1 nm) = 4.791
Limits of the exponential law
smallest width: t = 1.5952, d/ell = 1.2152, w/ell = 2.3932
  in the example: d = 6.760 nm, w = 13.314 nm
d/ell = 100: w/ell exact = 15.3163, Kittel = 15.3163
strong case P = 0.3 C/m^2, gamma = 100 mJ/m^2: ell = 0.0309 nm
Independent checks
largest strip-field energy error (reduced) = 7.4e-07
w/d = 20: reduced gain, strips = 0.064370, log law = 0.064365
field reduction at w/d = 100, x/w = 0.3: strips = 0.012360, formula = 0.012361
ell/d = 2: w/d strips = 6.9811, exact = 6.9811, closed = 7.0398
ell/d = 3: w/d strips = 19.1147, exact = 19.1147, closed = 19.1362
ell/d = 10: w/d high precision = 20985.410, closed = 20985.410
PASS
```
